Does the Z^(-1/3) scale make heavy atoms chemically smaller?

Q: Thomas-Fermi theory gives every neutral atom the same shape, with a length scale proportional to Z^(-1/3). Hafnium has Z = 72, eight times the charge of an atom with Z = 9. So it should be half as large, and chemically smaller too, since its outer electrons are drawn in with the rest. What is wrong with that?

A: The first part is right if "large" refers to the bulk of the electrons. The step to the outer electrons is the doubtful one. Let us derive the scale and see which radii it controls. I use Hartree atomic units, so lengths are in bohr, and treat a nonrelativistic atom with a point nucleus.

Thomas-Fermi theory fills momentum states locally, as in a uniform gas. There is one state per spin in each phase-space volume (2π)³, so filling momenta up to k_F gives the density

n = 2 · (4π/3) k_F³ / (2π)³ = k_F³/(3π²).

The highest electron energy must be the same everywhere, or electrons would move to where it is lower:

k_F²/2 + V(r) = μ.

Here V is the potential energy of an electron in the field of the nucleus and all the electrons.

Q: What fixes μ?

A: Neutrality. Far from a neutral atom V tends to zero. If μ were positive, the density would stay finite at infinity and the charge would be infinite. If μ were negative, the density would end at a finite radius where V = μ < 0. But outside a neutral spherical charge V = 0, and V is continuous, which is a contradiction. Hence μ = 0.

Write V = -Zφ/r, where φ describes the screening of the nucleus. Then k_F² = 2Zφ/r, and

n = (2Zφ/r)^(3/2)/(3π²).

The electrostatic potential is Φ = Zφ/r. The electrons have charge density -n, so Poisson's equation away from the nucleus reads ∇²Φ = 4πn. For a spherical function ∇²Φ = (1/r) d²(rΦ)/dr², which gives

(Z/r) d²φ/dr² = 4π (2Zφ/r)^(3/2)/(3π²).

Now set r = bx, with b still to be chosen, and let a prime mean d/dx. Since d²φ/dr² = φ''/b², multiplying by b²r/Z gives

φ'' = b² · [4/(3π)] · 2^(3/2) Z^(1/2) r^(-1/2) φ^(3/2)
 = b^(3/2) Z^(1/2) · [2^(7/2)/(3π)] · φ^(3/2)/√x.

Choose b so that the constant in front is one:

b^(3/2) = 3π/(2^(7/2) Z^(1/2)),
b = ½ (3π/4)^(2/3) Z^(-1/3) = 0.8853 Z^(-1/3).

What remains is

φ'' = φ^(3/2)/√x, φ(0) = 1, φ(∞) = 0.

The first condition says that the nucleus is unscreened at its own position. The second says that rΦ, which far away equals the net charge, vanishes.

Q: There is no Z left in the equation. All neutral atoms share one function φ(x), and b shrinks as Z^(-1/3). That is my argument.

A: The function is universal, but a radius needs a definition. Let us count electrons. By Gauss's law the net charge inside radius r is

Z - N_in(r) = -r² dΦ/dr.

With Φ = Zφ/r the derivative is dΦ/dr = Z[(dφ/dr)/r - φ/r²]. Also r dφ/dr = xφ'. Hence

Z - N_in = Z(φ - xφ').

For a neutral atom the left side is the number of electrons outside r, so

N_out(r) = Z F(x), F(x) = φ(x) - xφ'(x).

The slope of F is F' = φ' - φ' - xφ'' = -√x φ^(3/2), which is negative. F falls steadily from 1 at the nucleus towards 0.

Take first the radius with half the electrons outside. It requires F = 1/2, a condition without Z. The numerical solution for φ, whose construction I will explain once we have its tail, gives x = 1.88. Therefore

Z = 9: r = 1.88 × 0.4256 = 0.80 bohr,
Z = 72: r = 1.88 × 0.2128 = 0.40 bohr.

The radius halves, as you said. Within the model the same holds for any fixed fraction of the electrons.

Q: And the outermost electron?

A: Let R_1 be the radius that encloses all but one electron. It requires

Z F(x) = 1, or F(x) = 1/Z.

One electron is a ninth of the charge in one atom and a seventy-second in the other. Since F decreases, the smaller fraction lies at larger x. The numerical solution gives

Z = 9: x = 7.53, R_1 = 7.53 × 0.4256 = 3.21 bohr,
Z = 72: x = 23.0, R_1 = 23.0 × 0.2128 = 4.90 bohr.

The unit of length halves, but the number of units roughly triples. R_1 grows by a factor of 1.53. Scaling it with Z^(-1/3) would have given 3.21/2 = 1.60 bohr, about a third of what the model actually says.

Q: So two tendencies compete. Which one wins when Z becomes very large?

A: That depends on how φ falls off at large x. Try a power law, φ = C/x³. Then φ'' = 12C/x⁵, while φ^(3/2)/√x = C^(3/2)/x⁵. The two agree if √C = 12, so 144/x³ solves the equation. It does not satisfy φ(0) = 1, but it may be what the atomic solution approaches.

Q: "May be" is not enough. Why should the atomic solution approach it?

A: Measure φ against that power law. Define g and t by

φ = 144 g/x³, t = ln x,

and let a dot mean d/dt. Because φ' = (dφ/dt)/x, a second differentiation gives x²φ'' = d²φ/dt² - dφ/dt. With x^(-3) = e^(-3t),

dφ/dt = 144 x^(-3) (ġ - 3g),
d²φ/dt² = 144 x^(-3) (g̈ - 6ġ + 9g).

Their difference is 144 x^(-3) (g̈ - 7ġ + 12g). The other side of the equation, multiplied by x², is

x^(3/2) φ^(3/2) = x^(3/2) · 1728 x^(-9/2) g^(3/2) = 1728 x^(-3) g^(3/2).

Dividing both sides by 144 x^(-3) leaves

g̈ - 7ġ + 12g = 12 g^(3/2),
or g̈ = 7ġ - 12g(1 - √g).

Near the nucleus φ ≈ 1, so g ≈ x³/144: it starts from zero and rises. There are three possible continuations.

First, g may stop rising below 1. Where ġ = 0 and 0 < g < 1, the equation gives g̈ < 0, so this is a maximum. Afterwards ġ < 0, and g̈ < 7ġ as long as g is positive. This means that ġ e^(-7t) keeps decreasing, so ġ becomes negative at least as fast as e^(7t) grows. Then g, and with it φ, reaches zero at a finite x. There F = -xφ' > 0, so positive charge is left over: this is an ion.

Second, g may pass through 1 while rising. Then 1 - √g is negative and g̈ > 7ġ. Now ġ grows at least as e^(7t) = x⁷, and so does g. Then φ = 144g/x³ grows at least as x⁴, which violates φ(∞) = 0.

Third, g may rise for ever without reaching 1. A rising bounded function has a limit L ≤ 1. If L were below 1, then g̈ - 7ġ would tend to the negative constant -12L(1 - √L). Integrated over t, this would drive ġ - 7g to minus infinity. Since g is bounded, ġ would have to become negative, which contradicts the rise. So L = 1.

There is no fourth case: touching g = 1 with ġ = 0 would make g the constant solution g = 1, which does not start from zero. The neutral atom is the third case. Its g rises steadily to 1, and φ tends to 144/x³.

Q: Then put Z back in.

A: At a fixed distance r, with x = r/b,

Zφ = 144 Z b³ g/r³.

From the expression for b^(3/2) above, b³ = 9π²/(128 Z). So Zb³ = 9π²/128, and Z cancels:

Zφ/r = 144 · (9π²/128) · g/r⁴ = 81π² g/(8r⁴).

The density follows from n = (2Zφ/r)^(3/2)/(3π²):

n = [81π² g/(4r⁴)]^(3/2)/(3π²)
 = (9π/2)³ g^(3/2)/(3π² r⁶)
 = [243π/(8r⁶)] g^(3/2).

The nuclear charge now enters through g alone. At fixed r, increasing Z increases x = r/b and therefore g. The Thomas-Fermi density at every fixed distance thus rises with Z, but it stays below the ceiling 243π/(8r⁶), which contains no Z.

This settles the competition. When Z increases, the number of electrons outside any given sphere goes up, so R_1 must move outward. In the limit g = 1,

N_out(r) = ∫ from r to ∞ of 4πs² · 243π/(8s⁶) ds
 = (243π²/2) · 1/(3r³)
 = 81π²/(2r³).

Setting this equal to one gives

R_1 → (81π²/2)^(1/3) = 7.37 bohr, or 390 pm.

For all but k electrons, with k fixed, the limit is smaller by the factor k^(-1/3).

Q: So the bulk contracts without end while the edge settles at 7.37 bohr. But you found 4.90 bohr for hafnium. That is not very settled.

A: No, it is 33.5 % below the limit. To see why, look at how g approaches 1. Put g = 1 - ε with small ε. To first order g^(3/2) = 1 - 3ε/2, and the equation for g becomes

-ε̈ + 7ε̇ + 12 - 12ε = 12 - 18ε,
ε̈ - 7ε̇ - 6ε = 0.

A trial solution e^(mt) requires m² - 7m - 6 = 0, so m = (7 ± √73)/2. The decaying solution is

ε ∝ x^(-λ), λ = (√73 - 7)/2 = 0.772.

This also supplies the numerical solution. I start far out with a tiny positive ε on this decaying branch, so that g lies below 1 as in the atom, and integrate inward. (With negative ε the solution diverges at a finite x.) The result has some value at x = 0 other than 1. But if φ(x) solves the equation, so does a³φ(ax): the left side acquires a⁵, and the right side a^(9/2) together with the a^(1/2) that comes from √(ax) = √a √x. Choosing a so that the value at the origin is 1 gives the atomic solution, with initial slope φ'(0) = -1.588.

Now for R_1. Since xφ' = dφ/dt,

F = φ - dφ/dt = 144 x^(-3) (4g - ġ).

Multiplying by Z and using Zb³ again,

N_out = [81π²/(8r³)] (4g - ġ).

With g = 1 - ε and ġ = -ε̇ = λε, the bracket is 4 - (4 + λ)ε. Setting N_out = 1 gives

R_1³ = (81π²/2) [1 - (1 + λ/4)ε].

Taking the cube root to first order, the relative shortfall of R_1 is (1/3)(1 + λ/4)ε. Here ε is taken at x = R_1/b, which grows as Z^(1/3) once R_1 is nearly constant. So the shortfall decreases as

Z^(-λ/3) = Z^(-0.257).

At this rate Z must increase about fifteenfold to halve it. This is a law for very large Z: at R_1 of hafnium ε is 0.64, not small, and the first-order formula gives a shortfall of 26 % instead of 33.5 %. Solving Z F(x) = 1 numerically, without the small-ε approximation, gives:

Z = 20: R_1 = 3.96 bohr, 46 % below the limit
Z = 100: R_1 = 5.09 bohr, 31 % below
Z = 1000: R_1 = 6.10 bohr, 17 % below
Z = 10⁶: R_1 = 7.15 bohr, 2.9 % below
Z = 10⁹: R_1 = 7.33 bohr, 0.5 % below

The last three are mathematical entries, not atoms. They show that the constant is a limit. For charges such as 9 to 100, the model's R_1 is still visibly growing.

Q: Should I believe any of this at the edge of a real atom? A gas formula for the last electron sounds risky.

A: It is. The local formula needs the density to change little over the distance 1/k_F. In the limiting tail k_F² = 2Zφ/r = 81π²/(4r⁴), so

1/k_F = 2r²/(9π).

A density proportional to r^(-6) changes over the length n/|dn/dr| = r/6. The condition 2r²/(9π) ≪ r/6 means

r ≪ 3π/4 ≈ 2.4 bohr.

This bound is derived for the limiting tail, g = 1; it does not certify the gas formula out to 2.4 bohr in an atom of finite Z. The limiting radius of 7.37 bohr lies well outside that range. It is a correct statement about the model, and not a dependable prediction for atoms.

For a comparison I computed hafnium with orbitals. The method is Kohn-Sham theory with Dirac's local exchange and no correlation, nonrelativistic, spherical and without spin polarization, in the configuration [Xe]4f¹⁴5d²6s². The radial equations were solved on a grid until the potential reproduced itself. The results are:

half-charge radius: 0.411 bohr with orbitals, 0.401 bohr in Thomas-Fermi theory
R_1: 3.97 bohr with orbitals, 4.90 bohr in Thomas-Fermi theory

Relative to the orbital values, Thomas-Fermi theory is 2.5 % too small for the bulk and 23 % too large at the edge. These percentages belong to this method. Adding local correlation and scalar relativity (ZORA) moves R_1 to about 3.73 bohr and the half-charge radius to 0.406 bohr, which makes Thomas-Fermi theory 31 % too large at the edge and 1.3 % too small for the bulk. For hafnium the edge has the right general size, but not much more, and other atoms fare differently. The nonrelativistic exchange-only method gives R_1 = 1.68 bohr for fluorine, 3.89 for calcium and 3.24 for xenon, against 3.21, 3.96 and 4.71 bohr in Thomas-Fermi theory. For fluorine the model's edge is thus nearly twice too large, while its half-charge radius, 0.80 bohr, is close to the orbital 0.78 bohr. With orbitals the ratio of hafnium to fluorine radii is 0.525 for half the charge outside, but 0.80 for a ninth of it. The 1.60 bohr obtained by shrinking the Z = 9 edge is far from both results.

Q: What is outside R_1 in the orbital calculation?

A: Mostly 6s charge: 0.80 of the one electron. So the charge at the edge belongs largely to a valence shell, while the half-charge radius lies ten times closer to the nucleus. A statement about the second radius says little about the first.

Q: May I then turn the belief round and say that heavy atoms are chemically larger?

A: Not from this theory. Its R_1 rises smoothly with Z, because its density has no shells. It therefore cannot describe any change of size that comes from opening or filling a shell. The orbital values do not supply such a trend either: R_1 falls from calcium to xenon although Z rises. Nor is R_1 a bond length; it only marks where the last electron's worth of charge begins.

What the theory does show is that your inference fails within the theory itself. The scale Z^(-1/3) applies to a fixed fraction of the electrons. Chemistry involves a few electrons, and a few electrons are an ever smaller fraction as Z grows.

Q: Then my error was to treat the last electron as a fixed part of the universal shape.

A: Yes. The shape is universal, but the place of the last electron on it is not.
